\section*{Capture Matrix Elements from Orbital Overlaps at Displaced Geometries}

\section{What symmetry allows}

A carrier in a band state $i$ drops into a trap state $f$ and gives its energy to the lattice. Let $Q$ be the mass-weighted coordinate of the lattice mode involved, with $Q=0$ the reference geometry, and let $h(Q)$ be the Hermitian one-electron Hamiltonian:
\begin{equation}
h(Q)|n(Q)\rangle=\varepsilon_n(Q)|n(Q)\rangle .
\end{equation}
A prime means $d/dQ$ at $Q=0$, and symbols without an argument are taken there. To first order in $Q$, $h(Q)=h+Qh'$. With the electronic states held at $Q=0$, the term that transfers the carrier is $Q\,W_{if}$, where
\begin{equation}
W_{if}=\langle i|h'|f\rangle .
\end{equation}
At leading order in this coupling the capture rate is proportional to $|W_{if}|^2$ times a vibrational factor built from matrix elements of $Q$. This notebook concerns $W_{if}$ alone.

Computing $h'$ can be awkward, whereas orbitals at a displaced geometry are easy to obtain. Their first-order change enters through $\langle i|f'\rangle$, which has the dimension $1/Q$. Since $W_{if}$ has the dimension energy$/Q$, we try
\begin{equation}
W_{if}=g(\varepsilon_i,\varepsilon_f)\,\langle i|f'\rangle
\end{equation}
and ask what $g$ can be, if it depends on these two energies alone.

\begin{itemize}
\item Adding a constant to $h$ changes neither $W_{if}$ nor the orbitals, so $g$ depends on $x=\varepsilon_f-\varepsilon_i$.
\item Multiplying $h$ by $\lambda>0$ multiplies $W_{if}$ by $\lambda$ and leaves the orbitals alone, so $g(\lambda x)=\lambda g(x)$.
\item Hermiticity gives $W_{fi}=W_{if}^*$. Differentiating $\langle i(Q)|f(Q)\rangle=0$ gives $\langle i'|f\rangle=-\langle i|f'\rangle$, so $\langle f|i'\rangle=-\langle i|f'\rangle^*$. Exchange of the states must therefore reverse the sign of a real $g$.
\end{itemize}
Hence $g=c\,(\varepsilon_f-\varepsilon_i)$ with a pure number $c$. A two-level case fixes $c$; the general proof must then justify the assumed form.

\section{Two levels, and the limit of a closing gap}

Take $|i\rangle=(1,0)$, $|f\rangle=(0,1)$ and
\begin{equation}
h(Q)=\begin{pmatrix}0&wQ\\ wQ&\Delta\end{pmatrix},\qquad \Delta>0 ,
\end{equation}
so that $W_{if}=w$. Write the upper state as $f(Q)=(\sin\varphi,\cos\varphi)$. The two rows of the eigenvalue equation, divided by $\sin\varphi$ and $\cos\varphi$, give
\begin{equation}
\varepsilon=wQ\cot\varphi,\qquad \varepsilon=wQ\tan\varphi+\Delta .
\end{equation}
Subtracting, and using $\cot\varphi-\tan\varphi=2\cot2\varphi$, we find
\begin{equation}
\tan 2\varphi=\frac{2wQ}{\Delta},\qquad
\langle i|f(Q)\rangle=\sin\!\left[\tfrac12\arctan\frac{2wQ}{\Delta}\right].
\label{two}
\end{equation}
For small $Q$ the overlap is $wQ/\Delta$, so $\langle i|f'\rangle=w/\Delta$. The energy difference is $\Delta$, and $w=c\,\Delta\,(w/\Delta)$ requires $c=1$.

Equation~(\ref{two}) also shows where a finite displacement fails: the overlap is linear when $2|wQ|\ll\Delta$. At $2|wQ|=\Delta$ its magnitude is $\sin(\pi/8)=0.3827$, while the linear estimate is $0.5000$. If $\Delta\to0$ first, then $\varphi=\pi/4$ for any $wQ>0$, however small, and the overlap stays at $0.7071$. Dividing it by $Q$ then gives no limit. The matrix element $w$ remains finite; it is the overlap route to it that is lost.

\section{General proof}

Let $\varepsilon_f$ be a nondegenerate level, so that $f(Q)$ can be chosen differentiable, and let $\varepsilon_i\neq\varepsilon_f$. Differentiating $h|f\rangle=\varepsilon_f|f\rangle$ gives
\begin{equation}
h'|f\rangle+h|f'\rangle=\varepsilon_f'|f\rangle+\varepsilon_f|f'\rangle .
\label{diff}
\end{equation}
Project on $\langle i|$. Because $h$ is Hermitian, $\langle i|h=\varepsilon_i\langle i|$; because the states are orthogonal, the term with $\varepsilon_f'$ drops out:
\begin{align}
\langle i|h'|f\rangle+\varepsilon_i\langle i|f'\rangle&=\varepsilon_f\langle i|f'\rangle,\\
W_{if}=\langle i|h'|f\rangle&=(\varepsilon_f-\varepsilon_i)\langle i|f'\rangle .
\label{main}
\end{align}
This is the off-diagonal Hellmann--Feynman identity. No other energy enters, which justifies the form assumed above.

Projecting (\ref{diff}) on $\langle f|$ instead gives $\langle f|h'|f\rangle+\varepsilon_f\langle f|f'\rangle=\varepsilon_f'+\varepsilon_f\langle f|f'\rangle$, hence the diagonal theorem $\varepsilon_f'=\langle f|h'|f\rangle$. The diagonal element moves the level; the off-diagonal one mixes the states.

\subsection*{From the derivative to a finite step}

Expand the displaced trap orbital and use $\langle i|f\rangle=0$:
\begin{equation}
\langle i|f(Q)\rangle=Q\langle i|f'\rangle+\tfrac12Q^2\langle i|f''\rangle+\tfrac16Q^3\langle i|f'''\rangle+\dots
\end{equation}
The one-sided and central estimates follow:
\begin{align}
(\varepsilon_f-\varepsilon_i)\frac{\langle i|f(Q)\rangle}{Q}&=W_{if}+O(Q),\label{one}\\
(\varepsilon_f-\varepsilon_i)\frac{\langle i|f(Q)\rangle-\langle i|f(-Q)\rangle}{2Q}&=W_{if}+O(Q^2).
\label{central}
\end{align}
In the second line the even terms cancel. Both energies belong to $Q=0$.

An eigensolver returns $f(Q)$ with an arbitrary phase. This does not affect the modulus of (\ref{one}), which is what a rate needs. In (\ref{central}) two overlaps are subtracted, so their phases must match; multiplying each displaced orbital by a phase that makes $\langle f(0)|f(\pm Q)\rangle$ real and positive achieves this. A remaining smooth phase $e^{i\theta(Q)}$ with $\theta(0)=0$ is harmless to first order, since it adds $i\theta'|f\rangle$ to the derivative, and this is orthogonal to $|i\rangle$. If one of two real orbitals has the wrong sign, the difference becomes a sum, the linear terms cancel, and what remains is $(\varepsilon_f-\varepsilon_i)\,Q\langle i|f''\rangle/2$, which vanishes with the step.

\section{A trap in a spherical cell}

The next case has a real band state. An electron of effective mass $m=0.20\,m_e$ moves in
\begin{equation}
V(r;Q)=-V_0e^{-r^2/a^2},\qquad a=a_0+sQ,
\end{equation}
with $V_0=7.5$ eV and $a_0=0.40$ nm. Four neighbours of mass $M=70$ amu breathe outward by a distance $d$ each. The mass-weighted coordinate obeys $Q^2=4Md^2$, so $d=Q/\sqrt{280\ \mathrm{amu}}$. Let the well radius grow by $d$. With $q_0=1\ \mathrm{amu}^{1/2}\,$\AA\ as the unit of $Q$, this gives $s=0.005976$ nm$/q_0$. By the chain rule,
\begin{equation}
\frac{\partial V}{\partial Q}=-V_0\,\frac{2r^2}{a^3}\,e^{-r^2/a^2}\,s .
\label{force}
\end{equation}
The cell is a sphere of radius $R=2.0$ nm. The wavefunction has zero slope at its surface, so that without the trap the lowest state is uniform with zero energy, like a zone-centre band state.

The spherically symmetric states give $\varepsilon_f=-1.01628$ eV and $\varepsilon_i=0.10192$ eV, hence $\varepsilon_f-\varepsilon_i=-1.11820$ eV. Quadrature with (\ref{force}) gives
\begin{equation}
W_{if}=0.011009\ \mathrm{eV}/q_0 .
\end{equation}
The other side of (\ref{main}) comes from diagonalizing the displaced Hamiltonians at $Q=\pm0.1\,q_0$, without using (\ref{force}):
\begin{equation}
(-1.11820\ \mathrm{eV})(-0.0098455/q_0)=0.011009\ \mathrm{eV}/q_0 .
\end{equation}
The sign of $W_{if}$ depends on the signs chosen for the orbitals; its modulus does not. Displacing $i$ instead gives $\langle f|i'\rangle=+0.0098455/q_0$, the reversal required by orthogonality. The diagonal theorem holds as well: the level slope and the expectation value of (\ref{force}) are both $-0.054896$ eV$/q_0$. Halving the radial grid spacing from 0.004 nm changes $W_{if}$ by 0.01\%. The last digits quoted belong to this grid: the converged values are $\varepsilon_f=-1.0162$ eV, $\varepsilon_f-\varepsilon_i=-1.1181$ eV and $W_{if}=0.011010$ eV$/q_0$, a shift of about $10^{-4}$ eV in the energies.

The step errors, relative to the quadrature value, are:
\begin{center}
\begin{tabular}{ccc}
step ($q_0$) & one-sided & central\\
0.8 & $-4.3\%$ & $+0.16\%$\\
0.4 & $-2.2\%$ & $+0.04\%$\\
0.1 & $-0.55\%$ & $+0.003\%$
\end{tabular}
\end{center}
Halving the step from 0.2 to 0.1 divides the one-sided error by 1.99; halving it from 0.8 to 0.4 divides the central error by 4.00. These are the first and second orders derived above. At a step of 0.2 the overlap is just $-0.00195$, so an absolute error of $10^{-5}$ in it would shift $W_{if}$ by 0.5\%. A smaller step demands better converged orbitals. With one sign wrong at this step, the central formula returns $-0.00012$ eV$/q_0$, about 1\% of the correct magnitude.

For this $W_{if}$ the closing-gap limit can be given a scale. If two levels with the same coupling were 1.0 meV apart, $2|W_{if}|Q$ would equal the gap at $Q=0.001/(2\times0.01101)=0.045\,q_0$. The steps in the table would then all be too large.

\section{The limit of a large cell}

A band state spreads over the cell volume $V_c$, so $W_{if}$ depends on a quantity without physical meaning. To find how, look outside the well at low energy, with $t=\hbar^2/2m$. To first order in $b/R$ the solution is
\begin{equation}
\psi_i=C\left[1-\frac br-\frac{b\,r^2}{2R^3}\right],
\end{equation}
where the length $b$ is set by the well. Its slope at $R$ is $C(b/R^2-b/R^2)=0$, as required. Since $\nabla^2r^2=6$ and $\nabla^2(1/r)=0$ away from the origin, $-t\nabla^2\psi_i=3tbC/R^3$, so to this order
\begin{equation}
\varepsilon_i=\frac{3tb}{R^3}.
\end{equation}
The positive $\varepsilon_i$ found above is thus a shift caused by the finite cell. For the norm, the cell averages of $1/r$ and $r^2$ are $3/(2R)$ and $3R^2/5$:
\begin{equation}
1=C^2V_c\left[1-\frac{3b}{R}-\frac{3b}{5R}\right]
\quad\Rightarrow\quad
C=\frac1{\sqrt{V_c}}\left(1+\frac{9b}{5R}\right).
\end{equation}
Near the trap, $\psi_i$ is $C$ times a zero-energy solution that does not depend on the cell. Therefore
\begin{equation}
W_{if}\sqrt{V_c}=w_\infty\left(1+\frac{9b}{5R}+\dots\right),
\label{cell}
\end{equation}
and $W_{if}\sqrt{V_c}$ is the quantity to converge.

Between $R=16$ and 32 nm the computed $W_{if}$ falls as $V_c^{-0.519}$. Equation (\ref{cell}) explains the excess over one half: it predicts an extra exponent
\begin{equation}
\frac{(9b/5)(1/32-1/16)}{\ln 8}=-0.027\,b\quad(b\text{ in nm}),
\end{equation}
which matches $-0.019$ for $b\approx0.7$ nm. This value of $b$ is fitted, not computed separately; its positive sign agrees with that of $\varepsilon_i$. At $R=2$ nm, however, $9b/5R$ is about 0.6, and the expansion is no longer a small correction. There $W_{if}\sqrt{V_c}=0.0637$, against $0.0357$ at $R=32$ nm, both in eV\,nm$^{3/2}/q_0$. The small cell overestimates the coupling by a factor 1.78 relative to the large one, and $|W_{if}|^2V_c$ by 3.2. By (\ref{cell}) the large cell itself still lies about 4\% above $w_\infty$, so against the limit the factors are about 1.85 and 3.4. The identity is satisfied in either cell; it cannot reveal that the cell is too small.

\section{Many electrons}

Let $H=\sum_kh(\mathbf r_k,Q)$, and let $\Psi_i$ and $\Psi_f$ be determinants with the same spectator orbitals, one containing $i$ where the other contains $f$. They are eigenstates of $H$, and the spectator energies cancel: $E_f-E_i=\varepsilon_f-\varepsilon_i$. The proof of (\ref{main}) used only Hermiticity, orthogonality and differentiability, so
\begin{equation}
\langle\Psi_i|H'|\Psi_f\rangle=(\varepsilon_f-\varepsilon_i)\langle\Psi_i|\Psi_f'\rangle .
\end{equation}
In the overlap of two determinants, the $N!$ permutations of one of them contribute equally and cancel the normalization $1/N!$, leaving
\begin{equation}
\langle\Psi_i(0)|\Psi_f(Q)\rangle=\det M,\qquad M_{ab}=\langle a(0)|b(Q)\rangle .
\end{equation}
Here $a$ runs over the spectators and $i$, and $b$ over the spectators and $f$. At $Q=0$, $M=\mathrm{diag}(1,\dots,1,0)$. Every permutation other than the identity contains at least two off-diagonal elements, each $O(Q)$, and contributes $O(Q^2)$. The identity permutation gives $Q\langle i|f'\rangle+O(Q^2)$. Thus $\langle\Psi_i|\Psi_f'\rangle=\langle i|f'\rangle$, and the many-electron element equals $W_{if}$.

This rests on a one-body $H$ common to both states. With explicit interactions, or spectators that relax differently in the two charge states, it becomes an approximation.

\subsection*{Self-consistent fields}

If $h=h_0(Q)+v[n(Q)]$ contains a mean field, the proof still applies at a self-consistent solution, because the orbitals are eigenstates of the full $h(Q)$. The derivative is then the total one:
\begin{equation}
h'=\frac{\partial h_0}{\partial Q}+\int\frac{\delta v}{\delta n(\mathbf r)}\,n'(\mathbf r)\,d^3r .
\end{equation}
Overlaps of self-consistent orbitals include the second term automatically; the bare derivative omits it.

As a test, let one spectator electron occupy the trap orbital, so that $n=|f|^2$. Its electrostatic potential is screened by a dielectric constant of 5.0, and the well at $Q=0$ is taken to contain its reference value, so that only the change of $n$ acts. The total derivative gives $0.01051$ eV$/q_0$, and self-consistent overlaps give the same. The bare value was $0.01101$, so the response lowers the coupling by 4.5\% in the 2 nm cell; in a cell of radius 16 nm the reduction is 3.8\%. The model leaves out exchange and correlation.

\section{Basis functions that move}

With basis functions $\chi_\mu(Q)$ attached to atoms, $f=\sum_\mu c_{f\mu}\chi_\mu$ and the matrix problem is $\mathsf Hc_f=\varepsilon_f\mathsf Sc_f$, with overlap matrix $\mathsf S(Q)$. Differentiate:
\begin{equation}
\mathsf H'c_f+\mathsf Hc_f'=\varepsilon_f'\mathsf Sc_f+\varepsilon_f\mathsf S'c_f+\varepsilon_f\mathsf Sc_f' .
\end{equation}
Multiply by $c_i^\dagger$ and use $c_i^\dagger\mathsf H=\varepsilon_ic_i^\dagger\mathsf S$ and $c_i^\dagger\mathsf Sc_f=0$:
\begin{equation}
c_i^\dagger(\mathsf H'-\varepsilon_f\mathsf S')c_f=(\varepsilon_f-\varepsilon_i)\,c_i^\dagger\mathsf Sc_f' .
\label{moving}
\end{equation}
For fixed orthonormal functions $\mathsf S'=0$, and (\ref{main}) returns.

Equation (\ref{moving}) was tested on random complex $6\times6$ matrices with $\mathsf S'\neq0$, between the third and fifth levels. The left side has modulus 1.66394 in model units, and so has the right side from displaced eigenvectors. Dropping $\mathsf S'$ gives 1.75235, an error of 5\%. With the two lowest levels as spectators, the determinant overlaps reproduced the left side within $10^{-5}$ model units, with fixed and with moving bases.

The coefficients do not carry the whole change of the orbital. In space,
\begin{equation}
|f'\rangle=\sum_\mu\left(c_{f\mu}'|\chi_\mu\rangle+c_{f\mu}|\chi_\mu'\rangle\right),
\end{equation}
so $W_{if}$ requires the second term as well. In practice one evaluates $\langle i(0)|f(Q)\rangle$ with the cross overlaps $\langle\chi_\mu(0)|\chi_\nu(Q)\rangle$. Equation (\ref{main}) then holds to the extent that the basis represents true eigenstates of $h$; with an incomplete moving basis a residual remains.

\section{How far the model is from a device}

The parameters lie in the rough regime of a deep electron trap in a GaN-like semiconductor: a gap near 3.4 eV, a light conduction band, a phonon energy taken as 40 meV. The well is not fitted to any defect. The rms radius of the trap orbital is 0.53 nm, a few bond lengths, and an effective-mass description of so compact a state is a model, not a prediction. A two-band dispersion shows one consequence. There $tk^2=\varepsilon(1+\varepsilon/E_g)$, and in the gap $k=i\kappa$ and $\varepsilon=-|\varepsilon_f|$, so
\begin{equation}
\kappa=\sqrt{\frac{|\varepsilon_f|}{t}\left(1-\frac{|\varepsilon_f|}{E_g}\right)} .
\end{equation}
At the same trap level, the factor $\sqrt{1-1.016/3.4}=0.837$ lowers the decay constant from 2.31 to 1.93 nm$^{-1}$: the tail reaches further.

The influence of the reference geometry can be judged by re-evaluating $W_{if}$, with its orbitals, at displaced geometries. Because the orbitals change too, this is not a measure of the error made by expanding $h(Q)$ to first order with fixed states. At 300 K the rms thermal displacement is $0.284\,q_0$, and $W_{if}$ changes by 1.8\% either way in the 2 nm cell (1.6\% in the large-cell limit). For a rough lattice relaxation of $3.0\,q_0$, or 0.018 nm per neighbour, it changes by $-17\%$ on the outward side and $+21\%$ on the inward side; part of this comes from the cell, since $b$ changes with $Q$, and in the large-cell limit the figures are $-15\%$ and $+19\%$. This relaxation is imposed, not produced by the model: with a 40 meV phonon it would carry an elastic energy of 1.7 eV, more than the trap depth, whereas the level slope found above relaxes the mode by only $0.14\,q_0$, where $W_{if}$ changes by less than 1\%. In this well, a displacement of several $q_0$ makes the choice of reference geometry matter more than the finite steps tabulated above; how far a real defect relaxes has to be computed for that defect.

A thermal carrier has $k=\sqrt{k_BT/t}$ and $ka_0=0.147$ at 300 K. The well distorts its wave strongly, but $k_BT$ is tiny beside the well depth, so near the trap the wave keeps the shape of the zero-energy solution. The corrections are of order $(ka_0)^2\approx0.02$ to $(kb)^2\approx0.07$, with $b\approx0.7$ nm, so a zone-centre state, once corrected for cell size, is a fair representative here.

The model also assumes a neutral trap. With one attractive charge, screened by a static dielectric constant of 9.0, the density of a carrier of energy $k_BT$ at a bare point charge would be 7.2 times that of a free wave. It is tempting to multiply the capture rate by this factor, but it describes the density at a single point, for a charge without a short-range well. The trap orbital extends over a region in which that density falls, and a strong well reshapes the wave as well, so the factor should not be used here. For a charged trap the band state must therefore be computed with the well and the Coulomb tail together. In the small cell used here, the cell-size correction is needed as well before the coupling enters a rate. The numerical output follows.

\section*{Table of computed values}
\begin{verbatim}
effective mass ratio            0.20
well depth                      7.50 eV
well radius                     0.40 nm
neighbours, mass of each        4, 70 amu
well radius change per unit Q   0.005976 nm/(amu^1/2 A)
cell radius, grid spacing       2.0 nm, 0.004 nm
trap level e_f                  -1.01628 eV
band state e_i                  0.10192 eV
e_f - e_i                       -1.11820 eV
rms radius of trap orbital      0.534 nm
W from dh/dQ                    0.0110090 eV/(amu^1/2 A)
<i|df/dQ>                       -0.0098455 1/(amu^1/2 A)
<f|di/dQ>                       0.0098455 1/(amu^1/2 A)
W, step 0.8 amu^1/2 A: one-sided 0.0105377, central 0.0110265 eV/(amu^1/2 A)
W, step 0.4 amu^1/2 A: one-sided 0.0107692, central 0.0110134 eV/(amu^1/2 A)
W, step 0.2 amu^1/2 A: one-sided 0.0108880, central 0.0110101 eV/(amu^1/2 A)
W, step 0.1 amu^1/2 A: one-sided 0.0109483, central 0.0110093 eV/(amu^1/2 A)
error ratio on halving step     one-sided 1.991, central 4.002
overlap <i(0)|f(0.2)>           -0.001947
central W, one sign wrong (0.2) -0.0001221 eV/(amu^1/2 A)
de_f/dQ: levels, force          -0.054896, -0.054896 eV/(amu^1/2 A)
W with half the grid spacing    0.0110100 eV/(amu^1/2 A)
power of volume in W, 16-32 nm  -0.5191
W sqrt(V), cell radius 2 nm     0.06373 eV nm^1.5/(amu^1/2 A)
W sqrt(V), cell radius 32 nm    0.03574 eV nm^1.5/(amu^1/2 A)
fast dielectric constant        5.0
W with mean-field response      0.0105105 eV/(amu^1/2 A)
same from orbital overlaps      0.0105107 eV/(amu^1/2 A)
moving basis: |W| full, no S'   1.66394, 1.75235 (model units)
moving basis: |W| from overlaps 1.66394 (model units)
near-degenerate gap             1.0 meV
step where 2|W|Q equals gap     0.0454 amu^1/2 A
overlap there: true, linear     0.3827, 0.5000
overlap at exact degeneracy     0.7071
temperature, phonon energy      300 K, 40 meV
thermal rms Q                   0.284 amu^1/2 A
W change at +rms, -rms          -1.77, 1.81 %
rough lattice relaxation        3.0 amu^1/2 A
W change at +/- relaxation      -17.0, 21.2 %
rough band gap                  3.4 eV
decay constant: parabolic       2.310 1/nm
decay constant: two-band        1.934 1/nm
thermal wave number x radius    0.147
static dielectric constant      9.0
density factor, attractive trap 7.17 (carrier energy kT)
\end{verbatim}
